# Is there a universal relaxation time for polar-optical phonon scattering?: verification in Python

```python
# Result under test: for polar-optical (Froehlich) scattering the linear response
# time phi(E) of electrons obeys a difference equation that couples E to E +- hw,
#   1 = S0(x) phi(x) - Sup(x) phi(x+1) - Sdown(x) phi(x-1),   x = E/hw,
# so no local, drive-independent momentum relaxation time exists in general.
# S0: total scattering rate; Sup, Sdown: absorption and emission rates weighted
# with (v'/v) cos(angle); theta = kT/hw; hw: LO phonon energy.
# Rates inside the ladder functions are in units of alpha*w (alpha: Froehlich
# constant, w: phonon angular frequency), times in 1/(alpha*w).
import numpy as np
from scipy import constants as sc

e, hbar, kB, eps0, me = sc.e, sc.hbar, sc.k, sc.epsilon_0, sc.m_e

# rough typical parameters, regime of lightly doped GaAs
mass_ratio, phonon_meV, eps_inf, eps_s = 0.067, 36.0, 10.9, 12.9
T, density_cm3 = 300.0, 1e15
nonparab_per_eV, deform_eV, stiffness_Pa = 0.64, 8.0, 1.4e11
valley_gap_eV, valley_dos_mass = 0.29, 0.56

m = mass_ratio * me
hw = phonon_meV * 1e-3 * e
w = hw / hbar
inv_eps = 1 / eps_inf - 1 / eps_s
alpha = e**2 / (4 * np.pi * eps0 * hbar) * inv_eps * np.sqrt(m / (2 * hw))
unit_rate = alpha * w
theta = kB * T / hw


def rates(x, th, a=0.0):
    """Absorption and emission rates, then the same weighted with (v'/v)cos.
    a = nonparabolicity * hw; a = 0 is the parabolic band."""
    N = 1 / np.expm1(1 / th)
    k = np.sqrt(x * (1 + a * x))
    result = []
    for final, occupation in ((x + 1, N), (np.maximum(x - 1, 0), N + 1)):
        kf = np.sqrt(final * (1 + a * final))
        log_term = 2 * np.arctanh(np.minimum(k, kf) / np.maximum(k, kf))
        out = occupation * (1 + 2 * a * final) * log_term / k
        weighted = (occupation * (1 + 2 * a * x) / (2 * k**3)
                    * ((k**2 + kf**2) * log_term - 2 * k * kf))
        result.append((out, weighted))
    return result[0][0], result[1][0], result[0][1], result[1][1]


def solve_ladder(x, th, source, extra=0.0, a=0.0):
    """Solve the difference equation; rows of x are one phonon energy apart.
    extra: additional elastic momentum-loss rate."""
    up, down, up_in, down_in = rates(x, th, a)
    total = up + down + extra
    source = source + np.zeros_like(x)
    A, B = np.zeros_like(x), np.zeros_like(x)
    den = total[-1] - up_in[-1]
    A[-1], B[-1] = source[-1] / den, down_in[-1] / den
    for n in range(len(x) - 2, -1, -1):
        den = total[n] - up_in[n] * B[n + 1]
        A[n] = (source[n] + up_in[n] * A[n + 1]) / den
        B[n] = down_in[n] / den
    phi = A.copy()
    for n in range(1, len(x)):
        phi[n] = A[n] + B[n] * phi[n - 1]
    return phi


def column(start, levels=80):
    return start + np.arange(levels)[:, None]


nodes, node_w = np.polynomial.legendre.leggauss(60)
s = (nodes + 1) / 2
grid = s**2 + np.arange(80)[:, None]       # square-root thresholds made smooth
grid_w = s * node_w + np.zeros_like(grid)


def average(values, th, a=0.0):
    """Transport average; mobility = (e/m) * average(phi)."""
    k = np.sqrt(grid * (1 + a * grid))
    boltz = np.exp(-grid / th) * grid_w
    top = np.sum(k**3 / (1 + 2 * a * grid) * values * boltz)
    return 2 / (3 * th) * top / np.sum(k * (1 + 2 * a * grid) * boltz)


def local_times(x, th):
    up, down, up_in, down_in = rates(x, th)
    return 1 / (up + down), 1 / (up + down - up_in - down_in)


# ---- rates against direct angular quadrature of the golden rule in SI units
cosines, cos_w = np.polynomial.legendre.leggauss(200)


def golden_rule(x, sign, a):
    N = 1 / np.expm1(1 / theta)
    xf = x + sign
    k = np.sqrt(2 * m * hw * x * (1 + a * x)) / hbar
    kf = np.sqrt(2 * m * hw * xf * (1 + a * xf)) / hbar
    v = hbar * k / (m * (1 + 2 * a * x))
    vf = hbar * kf / (m * (1 + 2 * a * xf))
    q2 = k**2 + kf**2 - 2 * k * kf * cosines
    M2 = e**2 * hw * inv_eps / (2 * eps0 * q2) * (N if sign > 0 else N + 1)
    f = 2 * np.pi / hbar * M2 * kf**2 / (4 * np.pi**2 * hbar * vf)
    return np.sum(cos_w * f), np.sum(cos_w * f * cosines * vf / v)


a_np = nonparab_per_eV * hw / e
for a in (0.0, a_np):
    for x in (1.5, 3.2):
        (r1, r3), (r2, r4) = golden_rule(x, 1, a), golden_rule(x, -1, a)
        assert np.allclose(np.array([r1, r2, r3, r4]) / unit_rate,
                           rates(x, theta, a), rtol=1e-8)
        if a == 0.0:
            N = 1 / np.expm1(1 / theta)
            Lp, Lm = 2 * np.arcsinh(np.sqrt(x)), 2 * np.arcsinh(np.sqrt(x - 1))
            closed = [N * Lp / np.sqrt(x), (N + 1) * Lm / np.sqrt(x),
                      N * ((2*x + 1)*Lp - 2*np.sqrt(x*(x + 1))) / (2*x**1.5),
                      (N + 1) * ((2*x - 1)*Lm - 2*np.sqrt(x*(x - 1)))
                      / (2*x**1.5)]
            assert np.allclose(np.array([r1, r2, r3, r4]) / unit_rate, closed,
                               rtol=1e-8)

# ---- solutions for an electric field (phi) and for an energy source (psi)
phi = solve_ladder(grid, theta, 1.0)
psi = solve_ladder(grid, theta, grid)
out_time, loss_time = local_times(grid, theta)
rng = np.random.default_rng(7)


def random_walk(start, isotropic=False, events=30):
    """Field-free walk: mean future displacement along the initial velocity,
    divided by the initial speed; second entry is weighted with energy."""
    x, u = start.copy(), np.ones_like(start)
    plain, energy = np.zeros_like(x), np.zeros_like(x)
    for _ in range(events):
        up, down, _a, _b = rates(x, theta)
        step = np.sqrt(x / start) * u / (up + down)
        plain += step
        energy += x * step
        absorbs = rng.random(x.size) * (up + down) < up
        new = np.where(absorbs, x + 1, x - 1)
        r = rng.random(x.size)
        if isotropic:
            c = 2 * r - 1
        else:
            A = (x + new) / (2 * np.sqrt(x * new))
            c = A - (A + 1) * ((A - 1) / (A + 1))**r
        c = np.clip(c, -1, 1)
        azimuth = np.cos(2 * np.pi * rng.random(x.size))
        u = np.clip(u * c + np.sqrt((1 - u**2) * (1 - c**2)) * azimuth, -1, 1)
        x = new
    root = np.sqrt(x.size)
    return (plain.mean(), plain.std() / root,
            energy.mean(), energy.std() / root)


walkers = 150000
walk_rows = []
for x0 in (0.5, 1.5):
    mean, err, mean_E, err_E = random_walk(np.full(walkers, x0))
    level = int(x0)
    p = solve_ladder(column(0.5), theta, 1.0)[level, 0]
    q = solve_ladder(column(0.5), theta, column(0.5))[level, 0]
    assert abs(mean - p) < 4.5 * err and err < 0.01 * p
    assert abs(mean_E - q) < 4.5 * err_E and err_E < 0.02 * q
    walk_rows.append((x0, mean, err, p))
mean_th, err_th, _, _ = random_walk(rng.gamma(2.5, theta, walkers))
mean_phi = average(phi, theta)
assert abs(mean_th - mean_phi) < 4.5 * err_th and err_th < 0.01 * mean_phi
assert mean_phi - average(out_time, theta) > 10 * err_th
# control: same energy jumps, randomized directions -> local time is right
iso, iso_err, _, _ = random_walk(np.full(walkers, 0.5), isotropic=True)
iso_local = local_times(0.5, theta)[0]
assert abs(iso - iso_local) < 4.5 * iso_err

# ---- local substitutes fail, in opposite senses on the two sides of threshold
col = column(0.5)
p_col = solve_ladder(col, theta, 1.0)
o_col, l_col = local_times(col, theta)
assert l_col[0, 0] > 1.5 * p_col[0, 0] and l_col[1, 0] < 0.9 * p_col[1, 0]
assert np.all(out_time < phi)
# drive dependence, Onsager symmetry, Kohler bound
q_col = solve_ladder(col, theta, col)
assert q_col[0, 0] / col[0, 0] > 1.2 * p_col[0, 0]
onsager = average(psi, theta) / average(grid * phi, theta)
assert abs(onsager - 1) < 1e-8
kohler = 1 / average(1 / loss_time, theta)
assert mean_phi > kohler
# dependence on an added elastic scatterer with constant rate g
inferred = [(g, 1 / solve_ladder(col, theta, 1.0, g)[0, 0] - g)
            for g in (0.0, 1.0, 1e4)]
assert abs(inferred[-1][1] * l_col[0, 0] - 1) < 0.01
assert inferred[0][1] > 1.5 * inferred[-1][1]

# ---- limits in which a local time does work
hot = column(0.3, 500)
hot_ratio = (local_times(hot, 20.0)[1] / solve_ladder(hot, 20.0, 1.0))[20, 0]
assert abs(hot_ratio - 1) < 0.02
cold = 0.01
cold_phi = average(solve_ladder(grid, cold, 1.0), cold)
cold_out, cold_loss = [average(t, cold) / cold_phi
                       for t in local_times(grid, cold)]
cold_ratio = cold_phi * 2 / np.expm1(1 / cold)
assert abs((cold_ratio - 1) / cold - 55 / 36) < 0.1
assert abs(cold_out - 1) < 0.03 and abs(cold_loss - 3) < 0.1

# ---- neglected effects
n = density_cm3 * 1e6
kT = kB * T
eps = eps_s * eps0
debye = np.sqrt(eps * kT / (n * e**2))


def acoustic_rate(E):
    return (np.sqrt(2) * (deform_eV * e)**2 * m**1.5 * kT * np.sqrt(E)
            / (np.pi * hbar**4 * stiffness_Pa))


def impurity_rate(E):
    b = 8 * m * E * debye**2 / hbar**2
    return (n * e**4 * (np.log1p(b) - b / (1 + b))
            / (16 * np.sqrt(2) * np.pi * eps**2 * np.sqrt(m) * E**1.5))


# impurity formula against quadrature over ln(1 - cos + screening term)
k = np.sqrt(2 * m * kT) / hbar
shift = 1 / (2 * k**2 * debye**2)
lo, hi = np.log(shift), np.log(2 + shift)
z = np.exp(lo + (cosines + 1) / 2 * (hi - lo))
q2_screened = 2 * k**2 * z
integral = np.sum(cos_w * (hi - lo) / 2 * z * (z - shift)
                  * (e**2 / eps)**2 / q2_screened**2)
direct = n * 2 * np.pi / hbar * m * k / (4 * np.pi**2 * hbar**2) * integral
assert abs(direct / impurity_rate(kT) - 1) < 1e-6

to_mu = e / m / unit_rate * 1e4
ac = acoustic_rate(grid * hw) / unit_rate
imp = impurity_rate(grid * hw) / unit_rate
mu = mean_phi * to_mu
mu_el = average(1 / (ac + imp), theta) * to_mu
mu_all = average(solve_ladder(grid, theta, 1.0, ac + imp), theta) * to_mu
mu_ac = average(solve_ladder(grid, theta, 1.0, ac), theta) * to_mu
mu_imp = average(solve_ladder(grid, theta, 1.0, imp), theta) * to_mu
mu_np = average(solve_ladder(grid, theta, 1.0, a=a_np), theta, a_np) * to_mu


def energy_loss(th_e):
    up, down, _a, _b = rates(grid, theta)
    f = np.sqrt(grid) * np.exp(-grid / th_e) * grid_w
    return np.sum(f * (down - up)) / np.sum(f) * unit_rate * hw


assert abs(energy_loss(theta)) < 1e-8 * unit_rate * hw
heat_field = np.sqrt(energy_loss(1.1 * theta) / (e * mu * 1e-4))
Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
plasma = hbar * np.sqrt(n * e**2 / (eps_inf * eps0 * m)) / e * 1e3
valley = (valley_dos_mass / mass_ratio)**1.5 * np.exp(-valley_gap_eV * e / kT)
broad = hbar * unit_rate * average(1 / out_time, theta) / kT


def lorenz(second, response):
    m0, m1 = average(response, theta), average(grid * response, theta)
    return (average(second, theta) / m0 - (m1 / m0)**2) / theta**2


# ---- printed numbers
fs = 1e15 / unit_rate
print(f"inputs: m = {mass_ratio} m_e, hw = {phonon_meV} meV, T = {T} K")
print(f"inputs: eps_inf = {eps_inf}, eps_s = {eps_s}, n = {density_cm3:.1e} cm^-3")
print(f"inputs: nonparabolicity {nonparab_per_eV} /eV, deformation {deform_eV} eV")
print(f"inputs: elastic constant {stiffness_Pa/1e9:.0f} GPa")
print(f"inputs: upper valley {valley_gap_eV} eV up, DOS mass {valley_dos_mass} m_e")
print(f"alpha = {alpha:.4f}, kT/hw = {theta:.4f}, N = {1/np.expm1(1/theta):.4f}")
print(f"alpha*w = {unit_rate/1e12:.3f} /ps")
print("ladder rates S0, Sup, Sdown in 1/ps:")
for x in (0.5, 1.5, 2.5):
    r = np.array(rates(x, theta)) * unit_rate / 1e12
    print(f"  E/hw = {x}: {r[0]+r[1]:.3f}, {r[2]:.3f}, {r[3]:.3f}")
print("E (meV): phi, 1/S0, 1/(S0-Sup-Sdown), psi/E, all in fs")
for x in (0.25, 0.5, 0.9, 1.1, 1.5, 2.5):
    c, i = column(x % 1), int(x)
    p = solve_ladder(c, theta, 1.0)[i, 0] * fs
    q = solve_ladder(c, theta, c)[i, 0] / x * fs
    o, l = local_times(x, theta)
    print(f"  {x*phonon_meV:5.1f}: {p:.0f}, {o*fs:.0f}, {l*fs:.0f}, {q:.0f}")
for x0, mean, err, p in walk_rows:
    print(f"random walk E/hw = {x0}: {mean*fs:.1f} +- {err*fs:.1f} fs, "
          f"ladder {p*fs:.1f} fs")
print(f"isotropic control E/hw = 0.5: {iso*fs:.1f} +- {iso_err*fs:.1f} fs, "
      f"1/S0 {iso_local*fs:.1f} fs")
print(f"polar-only mobility, ladder: {mu:.0f} cm2/Vs = {mu*1e-4:.4f} m2/Vs")
print(f"  random walk: {mean_th*to_mu:.0f} +- {err_th*to_mu:.0f} cm2/Vs")
print(f"  with 1/S0: {average(out_time, theta)*to_mu:.0f} cm2/Vs")
print(f"  with momentum-loss time: {average(loss_time, theta)*to_mu:.0f} cm2/Vs")
print(f"  Kohler lower bound: {kohler*to_mu:.0f} cm2/Vs")
print(f"Onsager ratio minus 1: {onsager-1:.1e}")
print("Lorenz number in (kB/e)^2:")
print(f"  true {lorenz(grid*psi, phi):.3f}, "
      f"phi used for both drives {lorenz(grid**2*phi, phi):.3f}")
print(f"  1/S0 {lorenz(grid**2*out_time, out_time):.3f}, "
      f"momentum-loss time {lorenz(grid**2*loss_time, loss_time):.3f}")
print("inferred polar rate at E/hw = 0.5 with elastic partner rate g:")
for g, r in inferred:
    print(f"  g = {g*unit_rate/1e12:.4g} /ps: {r*unit_rate/1e12:.3f} /ps")
print("T (K): mobility cm2/Vs; ratios to it of 1/S0 and momentum-loss results")
for temp in (100.0, 200.0, 300.0, 400.0):
    th = kB * temp / hw
    p = average(solve_ladder(grid, th, 1.0), th)
    o, l = [average(t, th) / p for t in local_times(grid, th)]
    print(f"  {temp:.0f}: {p*to_mu:.0f}; {o:.3f}, {l:.3f}")
print(f"kT/hw = {cold}: <phi>*2*alpha*w*N = {cold_ratio:.4f}; "
      f"ratios {cold_out:.3f}, {cold_loss:.3f}")
print(f"kT/hw = 20, E/hw = 20.3: momentum-loss time/phi = {hot_ratio:.4f}")
print(f"with acoustic {mu_ac:.0f}, with impurities {mu_imp:.0f} cm2/Vs")
print(f"with both {mu_all:.0f}, Matthiessen sum {1/(1/mu+1/mu_el):.0f} cm2/Vs")
print(f"nonparabolic band, unit overlap: {mu_np:.0f} cm2/Vs")
print(f"n/Nc = {n/Nc:.2e}, plasma energy = {plasma:.2f} meV")
print(f"upper-valley/central population = {valley:.1e}")
print(f"hbar*<S0>/kT = {broad:.3f}, polaron mass shift alpha/6 = {alpha/6:.4f}")
print(f"field for 10% carrier heating: {heat_field/1e5:.3f} kV/cm")
print("all good")
```

It prints:

```
inputs: m = 0.067 m_e, hw = 36.0 meV, T = 300.0 K
inputs: eps_inf = 10.9, eps_s = 12.9, n = 1.0e+15 cm^-3
inputs: nonparabolicity 0.64 /eV, deformation 8.0 eV
inputs: elastic constant 140 GPa
inputs: upper valley 0.29 eV up, DOS mass 0.56 m_e
alpha = 0.0716, kT/hw = 0.7181, N = 0.3306
alpha*w = 3.915 /ps
ladder rates S0, Sup, Sdown in 1/ps:
  E/hw = 0.5: 2.410, 1.651, 0.000
  E/hw = 1.5: 7.781, 1.543, 1.279
  E/hw = 2.5: 8.826, 1.465, 2.886
E (meV): phi, 1/S0, 1/(S0-Sup-Sdown), psi/E, all in fs
    9.0: 574, 401, 1241, 1285
   18.0: 604, 415, 1316, 929
   32.4: 665, 434, 1425, 844
   39.6: 277, 187, 279, 319
   54.0: 277, 129, 202, 250
   90.0: 247, 113, 224, 215
random walk E/hw = 0.5: 605.9 +- 3.8 fs, ladder 604.4 fs
random walk E/hw = 1.5: 278.8 +- 2.2 fs, ladder 276.7 fs
isotropic control E/hw = 0.5: 417.7 +- 2.5 fs, 1/S0 414.9 fs
polar-only mobility, ladder: 9702 cm2/Vs = 0.9702 m2/Vs
  random walk: 9642 +- 71 cm2/Vs
  with 1/S0: 5467 cm2/Vs
  with momentum-loss time: 14062 cm2/Vs
  Kohler lower bound: 7728 cm2/Vs
Onsager ratio minus 1: 0.0e+00
Lorenz number in (kB/e)^2:
  true 1.836, phi used for both drives 2.407
  1/S0 2.021, momentum-loss time 2.014
inferred polar rate at E/hw = 0.5 with elastic partner rate g:
  g = 0 /ps: 1.655 /ps
  g = 3.915 /ps: 1.349 /ps
  g = 3.915e+04 /ps: 0.760 /ps
T (K): mobility cm2/Vs; ratios to it of 1/S0 and momentum-loss results
  100: 243997; 0.820, 2.585
  200: 22584; 0.665, 1.924
  300: 9702; 0.563, 1.449
  400: 6498; 0.498, 1.225
kT/hw = 0.01: <phi>*2*alpha*w*N = 1.0151; ratios 0.989, 2.977
kT/hw = 20, E/hw = 20.3: momentum-loss time/phi = 1.0004
with acoustic 8897, with impurities 9359 cm2/Vs
with both 8602, Matthiessen sum 8741 cm2/Vs
nonparabolic band, unit overlap: 8566 cm2/Vs
n/Nc = 2.30e-03, plasma energy = 1.37 meV
upper-valley/central population = 3.2e-04
hbar*<S0>/kT = 0.164, polaron mass shift alpha/6 = 0.0119
field for 10% carrier heating: 1.068 kV/cm
all good
```
